# Frozen CI coefficients in the MCSCF orbital Hessian

I use atomic units, real orthonormal orbitals, a spin-free Hamiltonian $\hat H$ with integrals $h_{pq}$ and $(pq|rs)$ in Mulliken order, and real normalised states. With spin-summed generators $E_{pq}$, the densities of the state $|0\rangle$ are $D_{pq}=\langle E_{pq}\rangle$ and $d_{pqrs}=\langle E_{pq}E_{rs}-\delta_{qr}E_{ps}\rangle$. Orbitals rotate by $e^{-\hat\kappa}$, where $\hat\kappa=\sum_{p>q}\kappa_{pq}E^-_{pq}$ and $E^-_{pq}=E_{pq}-E_{qp}$.

## Where the assumption enters

Differentiating $\langle0|e^{\hat\kappa}\hat He^{-\hat\kappa}|0\rangle$ twice at $\kappa=0$ gives

$$\begin{aligned}H_{pq,rs}&=\tfrac12\big\langle[E^-_{pq},[E^-_{rs},\hat H]]+[E^-_{rs},[E^-_{pq},\hat H]]\big\rangle\\&=(1-P_{pq})(1-P_{rs})\big[2D_{pr}h_{qs}-(F_{pr}+F_{rp})\delta_{qs}+2Y_{pqrs}\big],\end{aligned}$$

where $P_{pq}$ swaps $p$ and $q$, and

$$F_{pq}=\sum_mD_{pm}h_{qm}+\sum_{mnl}d_{pmnl}(qm|nl),$$

$$Y_{pqrs}=\sum_{mn}\big[(d_{pmrn}+d_{pmnr})(qm|ns)+d_{prmn}(qs|mn)\big].$$

I kept the same $|0\rangle$ at every $\kappa$, so the densities were never differentiated: the configuration-interaction (CI) coefficients are frozen.

## Dropping it

Now I rediagonalise $e^{\hat\kappa}\hat He^{-\hat\kappa}$ in the configuration space at each $\kappa$. At $\kappa=0$ its eigenstates are $|k\rangle$, with energies $W_k$; I take $|0\rangle$ lowest and nondegenerate. The linear term $[\hat\kappa,\hat H]$ mixes these states, and second-order perturbation theory adds to the Hessian

$$\Delta H_{pq,rs}=-2\sum_{k>0}\frac{t^k_{pq}t^k_{rs}}{W_k-W_0},\qquad t^k_{pq}=\langle k|[E^-_{pq},\hat H]|0\rangle .$$

This matrix is negative semidefinite. Further energy terms are at least cubic in $\kappa$, so $H+\Delta H$ is the relaxed curvature.

## Beryllium

Orbital 1 (1s) is inactive; two electrons occupy orbital 2 (2s) and the 2p orbitals $x,y,z$. The angle $\theta=\kappa_{21}$ sends $\phi_1\to\phi_1\cos\theta-\phi_2\sin\theta$ and $\phi_2\to\phi_1\sin\theta+\phi_2\cos\theta$. It preserves spherical symmetry, so I need the two ${}^1S$ configurations

$$|A\rangle=|1s^22s^2\rangle,\qquad|B\rangle=\big(|1s^2x^2\rangle+|1s^2y^2\rangle+|1s^2z^2\rangle\big)/\sqrt3 .$$

With $J_i=(ii|xx)$ and $K_i=(ix|ix)$, their coupling is $V=\sqrt3K_2$ and their energies are

$$W_A=2h_{11}+2h_{22}+(11|11)+(22|22)+4(11|22)-2(12|12),$$

$$W_B=2h_{11}+2h_{xx}+(11|11)+4(11|xx)-2(1x|1x)+(xx|xx)+2(xy|xy).$$

$W_A$ is independent of $\theta$, because $A$ fills both orbitals. For $|0\rangle=c_A|A\rangle+c_B|B\rangle$, with primes for $\theta$-derivatives, the frozen element $H\equiv H_{21,21}=c_B^2W_B''+2c_Ac_BV''$ is

$$\begin{aligned}H={}&4c_B^2\big[h_{22}-h_{11}+(11|22)+2(12|12)-(11|11)+2(J_2-J_1)-(K_2-K_1)\big]\\&-4\sqrt3\,c_Ac_B(K_2-K_1).\end{aligned}$$

It vanishes at $c_B=0$, where the rotation is redundant.

The upper state $-c_B|A\rangle+c_A|B\rangle$ lies $\omega=\sqrt{(W_B-W_A)^2+4\lvert V\rvert^2}$ higher and couples through $t=(c_A^2-c_B^2)V'+c_Ac_BW_B'$. At a stationary angle, $2c_Ac_BV'+c_B^2W_B'=0$. Since $V\neq0$ implies $c_B\neq0$, I can eliminate $W_B'$, leaving $t=-V'=-2\sqrt3\,(1x|2x)$. Hence

$$\boxed{\Delta H=-\frac{24\,(1x|2x)^2}{\omega}}$$

## Size

My model has nuclear charge 4. The radial functions $e^{-\zeta_1r}$ and $re^{-\zeta_2r}$ span the s orbitals, and the second also serves for 2p. The assumed exponents are $\zeta_1$ = 3.7 and $\zeta_2$ = 1.0. I Schmidt-orthogonalise the second s function to the first, rotate to the nearby stationary angle of the lower eigenvalue, and reset $\theta=0$ there. This gives $c_B^2$ = 0.0997 and, in hartree:

- gap $\omega$ = 0.450
- integral $|(1x|2x)|$ = 0.0132
- frozen curvature $H$ = 1.8271
- correction $\Delta H$ = -0.0094
- relaxed curvature $H+\Delta H$ = 1.8177

Relaxation removes 0.51% of the model's curvature, and the point remains a minimum along $\theta$.

To first order in a displacement $\theta$, rediagonalising leaves the gradient $(H+\Delta H)\theta$. A Newton step with the frozen curvature then lands at $-(\Delta H/H)\theta$. Alternating the two steps therefore multiplies the model's angular error by 0.0051 per cycle.